# The Square-Root Cusp in the Tunnelling Density of States from Exchange: a numerical check

```python
"""
Result under test: screened Coulomb exchange between diffusing electrons in a
three-dimensional disordered metal gives, at zero temperature,
    dN(eps) - dN(0) = sqrt|eps| / (2 sqrt(2) pi^2 (hbar D)^(3/2)).
N    : density of states at the Fermi level, both spins and all valleys
D    : diffusion constant;  eps : energy measured from the Fermi level
c    : strength of the bare Coulomb interaction, written c/q^2
A    : D*N*c, the rate at which charge is screened (Maxwell relaxation)
gam  : D*q^2, relaxation rate of a density wave of wave number q
Model tests use hbar = 1; the worked example uses eV and metres internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

pi = np.pi


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------------------------------------------------------------------------
# Matrix elements of a density wave in a diagonalized disordered lattice.
# The diffusion constant comes from velocity matrix elements, and then
# predicts how the weight of exp(iqx) is spread over energy differences.
# The elastic rate is <v_x^2>/D; diffusion holds only well below it.
# ---------------------------------------------------------------------------
multiples = np.array([0.5, 1.0, 2.0, 4.0])
expected = 2 / pi * np.arctan(multiples)


def lattice_test(disorder, L=12, seeds=(1, 2), window=0.3):
    sites = np.arange(L**3).reshape(L, L, L)
    coords = np.indices((L, L, L)).reshape(3, -1)
    q = 2 * pi / L
    diffusion, speed2, records = [], [], []
    for seed in seeds:
        rng = np.random.default_rng(seed)
        H = np.diag(disorder * (rng.random(L**3) - 0.5))
        neighbours = [np.roll(sites, -1, axis=a).ravel() for a in range(3)]
        for nb in neighbours:
            H[sites.ravel(), nb] = -1.0
            H[nb, sites.ravel()] = -1.0
        energy, vec = eigh(H)
        chosen = np.abs(energy) < 0.5
        left = vec[:, chosen]
        gap = np.abs(energy[None, :] - energy[chosen][:, None])
        for a in range(3):
            moved = vec[neighbours[a]]
            velocity = left.T @ moved - moved[:, chosen].T @ vec
            near = np.sum(velocity**2 * (gap < window), axis=1).mean()
            diffusion.append(pi * near / (2 * window))
            speed2.append(np.sum(velocity**2, axis=1).mean())
            phase = q * coords[a]
            weight = (left.T @ (np.cos(phase)[:, None] * vec))**2
            weight += (left.T @ (np.sin(phase)[:, None] * vec))**2
            records.append((gap, weight))
    D_lat = np.mean(diffusion)
    rate = np.mean(speed2) / D_lat
    width = D_lat * (2 - 2 * np.cos(q))   # lattice form of D q^2
    found = np.array([np.mean([np.sum(w * (g < m * width), axis=1).mean()
                               for g, w in records]) for m in multiples])
    return D_lat, width, rate, found


excess = {}
for disorder in (8.0, 6.0):
    D_lat, width, rate, found = lattice_test(disorder)
    excess[disorder] = found - expected
    print(f"Lattice, disorder {disorder:.0f} hoppings: D = {D_lat:.3f}, "
          f"D q^2 = {width:.3f}, elastic rate = {rate:.2f}")
    for m, f, x in zip(multiples, found, expected):
        print(f"  weight within {m:.1f} widths: lattice {f:.3f}, "
              f"Lorentzian {x:.3f}")
# finite size, finite mean free path and two samples limit the agreement
assert np.max(np.abs(excess[8.0])) < 0.06
# the cleaner lattice leaves the diffusive range sooner: more tail is lost
assert excess[6.0][-1] > excess[8.0][-1]

# ---------------------------------------------------------------------------
# Polarization from electron-hole pairs with Lorentzian matrix elements.
# ---------------------------------------------------------------------------
for gam, Om in ((0.7, 0.3), (0.2, 1.5)):
    pairs = quad(lambda w: w * gam / (pi * (gam**2 + w**2))
                 * 2 * w / (w**2 + Om**2), 0, np.inf)[0]
    assert abs(pairs - gam / (gam + Om)) < 1e-6


# ---------------------------------------------------------------------------
# Double integral over the energies of the two exact eigenstates.
# ---------------------------------------------------------------------------
def energy_integral(E, E2, gam, n=1200):
    angle = (np.arange(n) + 0.5) * pi / n - pi / 2
    e = np.tan(angle)
    inner = np.mean(1 / (1j * E2 - e[:, None] - gam * e[None, :]), axis=1)
    return np.sum((1 + e**2) * inner / (1j * E - e)**2) * pi / n


opposite = energy_integral(0.7, -0.4, 0.9)
same = energy_integral(0.7, 0.4, 0.9)
assert abs(opposite + 2j * pi / (1.1 + 0.9)**2) < 1e-3
assert abs(same) < 1e-3
print(f"Energy integral, opposite signs: {opposite.imag:.4f} i")
print(f"Energy integral, same signs: magnitude {abs(same):.1e}")

# ---------------------------------------------------------------------------
# Static repulsion (U = D = 1): spreading of exchange-shifted levels.
# ---------------------------------------------------------------------------
q_max, h = 200.0, 1e-2


def level_shift(e):
    low = quad(lambda q: q * q * np.arctan2(e, q * q), 0, 5,
               epsabs=1e-11, limit=300)[0]
    high = quad(lambda q: q * q * np.arctan2(e, q * q), 5, q_max,
                epsabs=1e-10, limit=300)[0]
    return (low + high) / (2 * pi**3)


slope = (level_shift(1 + h) - level_shift(1 - h)) / (2 * h)
static_rise = -(slope - q_max / (2 * pi**3))
static_formula = 1 / (4 * np.sqrt(2) * pi**2)
assert abs(static_rise / static_formula - 1) < 1e-3
print(f"Static cusp (U=D=eps=1), relative rise: {static_rise:.5f}")


# ---------------------------------------------------------------------------
# Dynamically screened interaction.
# ---------------------------------------------------------------------------
angle_q, weight_q = gauss(0, pi / 2, 400)


def screened_kernel(Om, D, N, c):
    """Momentum integral of W/(Om + D q^2)^2, with W from its definition."""
    scale = np.sqrt(abs(Om) / D)
    q = scale * np.tan(angle_q)
    dq = scale * weight_q / np.cos(angle_q)**2
    gam = D * q**2
    W = 1 / (q**2 / c + N * gam / (gam + Om))
    return np.sum(dq * q**2 * W / (Om + gam)**2) / (2 * pi**2)


def rise_quadrature(eps, D, N, c):
    """DOS rise by explicit real-frequency and momentum integration."""
    s, w = gauss(0, np.sqrt(eps), 60)
    values = np.array([screened_kernel(-1j * x * x, D, N, c).imag for x in s])
    return N / pi * np.sum(w * 2 * s * values)


def rise_full(eps, D, A):
    root = np.sqrt(A - 1j * eps).real
    return (np.sqrt(eps / 2) - root + np.sqrt(A)) / (2 * pi**2 * D**1.5)


def rise_cusp(eps, D):
    return np.sqrt(eps) / (2 * np.sqrt(2) * pi**2 * D**1.5)


for D, N, c, Om in ((1.0, 1.0, 1.0, 0.6), (0.5, 2.0, 3.0, 0.2)):
    A = D * N * c
    closed = (Om**-0.5 - (Om + A)**-0.5) / (4 * pi * N * D**1.5)
    assert abs(screened_kernel(Om, D, N, c) / closed - 1) < 1e-6
    numeric = rise_quadrature(0.8, D, N, c)
    assert abs(numeric / rise_full(0.8, D, A) - 1) < 1e-5
    # Continuation: the real-energy DOS must reproduce the imaginary axis.
    def dispersion(e):
        return 2 * rise_full(e, D, A) * (e*e - Om*Om) / (e*e + Om*Om)**2
    back = quad(dispersion, 0, 1, limit=300)[0]
    back += quad(dispersion, 1, np.inf, limit=300)[0]
    assert abs(back / (N * screened_kernel(Om, D, N, c)) - 1) < 1e-4

# The absolute cusp must not depend on N when screening is fast.
for N in (0.5, 1.0, 4.0):
    dynamic_rise = rise_quadrature(1.0, 1.0, N, 1e5)
    assert abs(dynamic_rise / rise_cusp(1.0, 1.0) - 1) < 1e-3
    print(f"Dynamic cusp (D=eps=1), N = {N:.1f}: rise {dynamic_rise:.5f}")
# Static screened repulsion U = 1/N: relative rise static_rise/N, total rise
# N * static_rise / N.
doubling = dynamic_rise / static_rise
assert abs(doubling - 2) < 5e-3
print(f"Dynamic over static screening, cusp ratio: {doubling:.3f}")

# ---------------------------------------------------------------------------
# Worked example: rough values in the regime of heavily doped n-type silicon.
# ---------------------------------------------------------------------------
e, hbar, m0 = const.e, const.hbar, const.m_e
density = 1e26          # m^-3
mobility = 90e-4        # m^2/Vs
permittivity = 11.7
m_long, m_trans, valleys = 0.92, 0.19, 6
m_dos = (m_long * m_trans**2)**(1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_trans)
kF = (3 * pi**2 * density / valleys)**(1 / 3)
EF = hbar**2 * kF**2 / (2 * m_dos * m0) / e
N_F = 1.5 * density / EF                       # 1/(eV m^3)
D_phys = mobility * density / N_F              # Einstein relation, m^2/s
hD = hbar / e * D_phys                         # eV m^2
tau = mobility * m_cond * m0 / e
elastic = hbar / e / tau                       # eV
coulomb = e / (const.epsilon_0 * permittivity)  # eV m
kappa = np.sqrt(N_F * coulomb)
maxwell = hD * kappa**2                        # eV
print(f"Inputs: n = {density*1e-6:.1e} cm^-3, mobility = "
      f"{mobility*1e4:.0f} cm2/Vs")
print(f"Inputs: permittivity {permittivity}, valleys {valleys}, "
      f"masses {m_long}, {m_trans} m_e")
print(f"DOS mass per valley {m_dos:.3f} m_e, conductivity mass {m_cond:.3f} m_e")
print(f"Fermi energy = {EF*1e3:.1f} meV;  k_F = {kF*1e-9:.3f} nm^-1")
print(f"N at Fermi level = {N_F*1e-6:.3e} eV^-1 cm^-3")
print(f"D = {D_phys*1e4:.2f} cm2/s;  hbar D = {hD*1e21:.1f} meV nm^2")
print(f"Scattering time = {tau*1e15:.1f} fs;  hbar/tau = {elastic*1e3:.1f} meV")
print(f"Disorder measure k_F l = 2 E_F tau/hbar = {2*EF/elastic:.2f}")
print(f"Screening length = {1e9/kappa:.3f} nm; hbar D kappa^2 = "
      f"{maxwell*1e3:.0f} meV")
coefficient = rise_cusp(1.0, hD)
print(f"Cusp coefficient = {coefficient*1e-6:.3e} eV^-3/2 cm^-3")
for bias in (0.5e-3, 1e-3, 2e-3, 5e-3):
    rise = rise_cusp(bias, hD)
    direct = rise_quadrature(bias, hD, N_F, coulomb)
    assert abs(direct / rise - 1) < 2e-3
    print(f"  {bias*1e3:.1f} mV: rise {rise*1e-6:.3e} eV^-1 cm^-3 = "
          f"{100*rise/N_F:.3f} % of N (direct {100*direct/N_F:.3f} %)")
depth = np.sqrt(elastic) / (2 * pi**2 * hD**1.5) / N_F
print(f"Order-of-magnitude depth at Fermi level, cutoff hbar/tau: {100*depth:.1f} % of N")


# ---------------------------------------------------------------------------
# Sizes of neglected effects for the same numbers.
# ---------------------------------------------------------------------------
def valley_ratio(ml, mt, n=40):
    """Cusp with unmixed anisotropic valleys over the isotropic cusp."""
    u, wu = gauss(0, 1, n)
    p, wp = gauss(0, pi / 2, n)
    t, wt = gauss(0, pi / 2, n)
    U, P, T = np.meshgrid(u, p, t, indexing="ij")
    weight = wu[:, None, None] * wp[None, :, None] * wt[None, None, :]
    q = np.tan(T)
    direction2 = [(1-U*U)*np.cos(P)**2, (1-U*U)*np.sin(P)**2, U*U]
    mean_inverse = (1 / ml + 2 / mt) / 3
    rates = [q*q * (1/mt + (1/ml - 1/mt) * d) / mean_inverse
             for d in direction2]
    polar = sum(g / (1 + g) for g in rates) / 3
    source = sum(1 / (1 + g)**2 for g in rates) / 3
    total = np.sum(weight * q*q / np.cos(T)**2 * source / polar)
    return 8 * total / (2 * pi)**3 * 4 * pi


assert abs(valley_ratio(1.0, 1.0) - 1) < 1e-6
print(f"Unmixed anisotropic valleys: cusp times "
      f"{valley_ratio(m_long, m_trans):.3f}")
hartree = 0.5 * quad(lambda u: kappa**2 / (kappa**2 + 2*kF**2*(1-u)), -1, 1)[0]
print(f"Hartree estimate, separate valleys, own valley only (opposite valley adds as much): minus {100*hartree:.0f} % of cusp")
print(f"Hartree estimate, mixed valleys, intravalley part: minus "
      f"{100*hartree/valleys:.0f} % of cusp")
smear = 2 * quad(lambda x: np.sqrt(x) / (4*np.cosh(x/2)**2), 0, 60)[0]
for temperature in (1.0, 4.2):
    kT = const.k * temperature / e
    filled = smear * rise_cusp(kT, hD)
    print(f"{temperature} K: kT = {kT*1e3:.3f} meV; smearing lifts zero bias by "
          f"{100*filled/N_F:.3f} % of N")
print(f"Degeneracy: kT/E_F at 4.2 K = {kT/EF:.4f}")
print(f"1 meV over hbar/tau = {1e-3/elastic:.4f}; over hbar D kappa^2 = "
      f"{1e-3/maxwell:.5f}")
print(f"Diffusion length sqrt(hbar D/eps) at 1 meV = "
      f"{1e9*np.sqrt(hD/1e-3):.1f} nm")
# A reflecting face adds an equal image to the return probability.
print(f"Surface estimate with image doubling at 1 mV: "
      f"{200*rise_cusp(1e-3, hD)/N_F:.3f} % of N")
print("verified")
```

Printed output:

```
Lattice, disorder 8 hoppings: D = 0.739, D q^2 = 0.198, elastic rate = 2.85
  weight within 0.5 widths: lattice 0.310, Lorentzian 0.295
  weight within 1.0 widths: lattice 0.505, Lorentzian 0.500
  weight within 2.0 widths: lattice 0.706, Lorentzian 0.705
  weight within 4.0 widths: lattice 0.857, Lorentzian 0.844
Lattice, disorder 6 hoppings: D = 1.184, D q^2 = 0.317, elastic rate = 1.82
  weight within 0.5 widths: lattice 0.314, Lorentzian 0.295
  weight within 1.0 widths: lattice 0.531, Lorentzian 0.500
  weight within 2.0 widths: lattice 0.757, Lorentzian 0.705
  weight within 4.0 widths: lattice 0.914, Lorentzian 0.844
Energy integral, opposite signs: -1.5708 i
Energy integral, same signs: magnitude 1.7e-07
Static cusp (U=D=eps=1), relative rise: 0.01791
Dynamic cusp (D=eps=1), N = 0.5: rise 0.03582
Dynamic cusp (D=eps=1), N = 1.0: rise 0.03582
Dynamic cusp (D=eps=1), N = 4.0: rise 0.03582
Dynamic over static screening, cusp ratio: 2.000
Inputs: n = 1.0e+20 cm^-3, mobility = 90 cm2/Vs
Inputs: permittivity 11.7, valleys 6, masses 0.92, 0.19 m_e
DOS mass per valley 0.321 m_e, conductivity mass 0.258 m_e
Fermi energy = 74.0 meV;  k_F = 0.790 nm^-1
N at Fermi level = 2.027e+21 eV^-1 cm^-3
D = 4.44 cm2/s;  hbar D = 292.3 meV nm^2
Scattering time = 13.2 fs;  hbar/tau = 49.8 meV
Disorder measure k_F l = 2 E_F tau/hbar = 2.97
Screening length = 0.565 nm; hbar D kappa^2 = 916 meV
Cusp coefficient = 2.267e+20 eV^-3/2 cm^-3
  0.5 mV: rise 5.068e+18 eV^-1 cm^-3 = 0.250 % of N (direct 0.250 %)
  1.0 mV: rise 7.168e+18 eV^-1 cm^-3 = 0.354 % of N (direct 0.354 %)
  2.0 mV: rise 1.014e+19 eV^-1 cm^-3 = 0.500 % of N (direct 0.500 %)
  5.0 mV: rise 1.603e+19 eV^-1 cm^-3 = 0.791 % of N (direct 0.791 %)
Order-of-magnitude depth at Fermi level, cutoff hbar/tau: 3.5 % of N
Unmixed anisotropic valleys: cusp times 1.245
Hartree estimate, separate valleys, own valley only (opposite valley adds as much): minus 74 % of cusp
Hartree estimate, mixed valleys, intravalley part: minus 12 % of cusp
1.0 K: kT = 0.086 meV; smearing lifts zero bias by 0.111 % of N
4.2 K: kT = 0.362 meV; smearing lifts zero bias by 0.228 % of N
Degeneracy: kT/E_F at 4.2 K = 0.0049
1 meV over hbar/tau = 0.0201; over hbar D kappa^2 = 0.00109
Diffusion length sqrt(hbar D/eps) at 1 meV = 17.1 nm
Surface estimate with image doubling at 1 mV: 0.707 % of N
verified
```
